# Contact Resistance Below the Transfer Length: From Crowding to Inverse Length: a program that tests the result

```python
"""Contact resistance of a metal strip on a thin film, fed from one edge.

Result under test:  R*W = Rs*LT*coth(L/LT),  LT = sqrt(rho_c/Rs)
  R      contact resistance, W contact width, L contact length
  rho_c  specific contact resistivity (ohm um^2)
  Rs     film sheet resistance under the contact (ohm per square)
  LT     transfer length (um)
The limits are Rs*LT (long contact) and rho_c/L (short contact).
The formulas are compared with a resistor ladder and with a
two-dimensional solution of Laplace's equation in a film of thickness t.
All quantities are per unit width: resistance in ohm um, lengths in um.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

RHO_C = 1.0
RS = 100.0
THICKNESS = 0.020
LT = np.sqrt(RHO_C / RS)
R_LONG = RS * LT


def coth(x):
    return 1.0 / np.tanh(x)


def ladder(length, rho_c=RHO_C, rs=RS, n=3000):
    """Solve the discrete circuit for unit injected current per width."""
    d = length / n
    shunt = d / rho_c
    series = 1.0 / (rs * d)
    band = np.zeros((3, n))
    band[0, 1:] = -series
    band[2, :-1] = -series
    band[1] = shunt + 2 * series
    band[1, 0] -= series
    band[1, -1] -= series
    source = np.zeros(n)
    source[0] = 1.0
    v = solve_banded((1, 1), band, source)
    v_front = v[0] + 0.5 * rs * d
    collected = np.cumsum(shunt * v)
    film_current = 1.0 - collected[:-1]
    p_interface = shunt * np.sum(v**2)
    p_film = rs * d * (0.5 + np.sum(film_current**2))
    return {"R": v_front, "j_front": v_front / rho_c,
            "j_back": v[-1] / rho_c, "collected": collected,
            "film_share": p_film / (p_film + p_interface)}


def ladder_exponent(length, h=0.01):
    """Minus the logarithmic slope of R with contact length."""
    up = ladder(length * np.exp(h))["R"]
    down = ladder(length * np.exp(-h))["R"]
    return -np.log(up / down) / (2 * h)


def neumann_laplacian(n):
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    off = -np.ones(n - 1)
    return diags([off, main, off], [-1, 0, 1])


def film_2d(length, cell):
    """Contact resistance from Laplace's equation in the full film."""
    rho = RS * THICKNESS
    lead = 3 * THICKNESS
    n_lead = round(lead / cell)
    nx = n_lead + round(length / cell)
    ny = round(THICKNESS / cell)
    matrix = (kron(neumann_laplacian(nx), identity(ny))
              + kron(identity(nx), neumann_laplacian(ny))) / rho
    to_metal = np.zeros((nx, ny))
    to_metal[n_lead:, -1] = cell / (RHO_C + 0.5 * rho * cell)
    source = np.zeros((nx, ny))
    source[0, :] = 1.0 / ny
    system = (matrix + diags(to_metal.ravel())).tocsc()
    v = spsolve(system, source.ravel()).reshape(nx, ny)
    v_left = v[0].mean() + 0.5 * cell * RS
    return v_left - RS * lead


# Ladder against the closed formulas
lengths = np.array([0.300, 0.200, 0.100, 0.050, 0.020, 0.010])
rows = []
for L in lengths:
    x = L / LT
    c = ladder(L)
    s = ladder_exponent(L)
    half = ladder(L / 2)["R"] / c["R"]
    s_formula = 2 * x / np.sinh(2 * x)
    assert abs(c["R"] / (R_LONG * coth(x)) - 1) < 1e-5
    assert abs(c["j_back"] / c["j_front"] - 1 / np.cosh(x)) < 1e-5
    assert abs(s - s_formula) < 2e-4
    # removing a slice at the back edge
    assert abs(s - RHO_C * L * c["j_back"]**2 / c["R"]) < 2e-4
    # halving the contact
    assert abs(half - (1 + 1 / np.cosh(x))) < 1e-4
    # dissipated power and sensitivity to contact resistivity
    assert abs(c["film_share"] - (1 - s_formula) / 2) < 1e-5
    h = 0.01
    sens = np.log(ladder(L, RHO_C * np.exp(h))["R"]
                  / ladder(L, RHO_C * np.exp(-h))["R"]) / (2 * h)
    assert abs(sens - (1 - c["film_share"])) < 2e-4
    # uniform injection bounds R from above (slack covers rounding)
    assert c["R"] <= (RHO_C / L + RS * L / 3) * (1 + 1e-6)
    rows.append((L, x, c, s, half, sens))

# First correction to the inverse-length law
short = rows[-1][2]["R"]
third = (short - RHO_C / lengths[-1]) / (RS * lengths[-1])
assert abs(third - 1 / 3) < 1e-3

# Crossover lengths, found from the formula and tested on the ladder
x_short = brentq(lambda x: x * coth(x) - 1.05, 0.01, 2)
x_long = brentq(lambda x: coth(x) - 1.05, 0.1, 5)
x_half = brentq(lambda x: 2 * x / np.sinh(2 * x) - 0.5, 0.1, 5)
x_twice = brentq(lambda x: coth(x) - 2, 0.1, 5)
assert abs(ladder(x_short * LT)["R"] * x_short * LT / RHO_C - 1.05) < 1e-4
assert abs(ladder(x_long * LT)["R"] / R_LONG - 1.05) < 1e-4
assert abs(ladder_exponent(x_half * LT) - 0.5) < 2e-4
assert abs(ladder(x_twice * LT)["R"] / R_LONG - 2) < 1e-4

# Thin-film assumption against the two-dimensional solution
rho_c_deep = RHO_C + RS * THICKNESS**2 / 3
two_d = []
for L in (0.300, 0.100, 0.010):
    coarse = film_2d(L, 0.001)
    fine = film_2d(L, 0.0005)
    assert abs(coarse / fine - 1) < 1e-3
    one_d = R_LONG * coth(L / LT)
    excess = fine / one_d - 1
    assert 0 < excess < 0.04
    lt_deep = np.sqrt(rho_c_deep / RS)
    deep = RS * lt_deep * coth(L / lt_deep)
    if L > 4 * THICKNESS:
        assert abs(fine / deep - 1) < 2e-3
    two_d.append((L, one_d, fine, 100 * excess, deep))

print("INPUTS AND SCALES")
print(f"contact resistivity = {RHO_C:.3f} ohm um^2"
      f" = {RHO_C * 1e-8:.1e} ohm cm^2")
print(f"sheet resistance = {RS:.1f} ohm per square")
print(f"film thickness = {1e3 * THICKNESS:.1f} nm")
print(f"transfer length = {1e3 * LT:.2f} nm")
print(f"long-contact R*W = {R_LONG:.3f} ohm um")
print("RESISTANCE: L (nm), L/LT, R*W (ohm um), rho_c/L (ohm um), R/R_long")
for L, x, c, s, half, sens in rows:
    print(f"{1e3 * L:6.1f} {x:6.2f} {c['R']:9.3f} {RHO_C / L:9.3f}"
          f" {c['R'] / R_LONG:8.4f}")
print("CROWDING: L (nm), J_front/J_mean, J_back/J_front, R(L/2)/R(L)")
for L, x, c, s, half, sens in rows:
    print(f"{1e3 * L:6.1f} {c['j_front'] * L:8.4f}"
          f" {c['j_back'] / c['j_front']:8.4f} {half:8.4f}")
print("EXPONENTS: L (nm), -dlnR/dlnL, dlnR/dln(rho_c), film power share")
for L, x, c, s, half, sens in rows:
    print(f"{1e3 * L:6.1f} {s:8.4f} {sens:8.4f} {c['film_share']:8.4f}")
first_part = rows[0][2]["collected"][999]
print(f"300 nm contact: current share in first 100 nm = {first_part:.4f}")
print(f"10 nm contact: (R*W - rho_c/L)/(Rs*L) = {third:.4f}")
print("CROSSOVER LENGTHS: L/LT and L (nm)")
for label, x in (("inverse-length law 5% low", x_short),
                 ("R twice long-contact value", x_twice),
                 ("exponent equal to 1/2", x_half),
                 ("long-contact law 5% low", x_long)):
    print(f"{label}: {x:.4f}, {1e3 * x * LT:.2f} nm")
print("VOLTAGE DROP at 1 mA per um of width")
for k in (0, 2, 5):
    print(f"L = {1e3 * lengths[k]:.0f} nm: {rows[k][2]['R']:.2f} mV")
print("2D FILM: L (nm), 1D R*W, 2D R*W (ohm um), excess (%)")
for L, one_d, fine, excess, deep in two_d:
    print(f"{1e3 * L:6.1f} {one_d:9.3f} {fine:9.3f} {excess:7.2f}")
print(f"depth-corrected resistivity = {rho_c_deep:.5f} ohm um^2")
for L, one_d, fine, excess, deep in two_d[:2]:
    print(f"depth-corrected R*W at {1e3 * L:.0f} nm = {deep:.3f} ohm um")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS AND SCALES
contact resistivity = 1.000 ohm um^2 = 1.0e-08 ohm cm^2
sheet resistance = 100.0 ohm per square
film thickness = 20.0 nm
transfer length = 100.00 nm
long-contact R*W = 10.000 ohm um
RESISTANCE: L (nm), L/LT, R*W (ohm um), rho_c/L (ohm um), R/R_long
 300.0   3.00    10.050     3.333   1.0050
 200.0   2.00    10.373     5.000   1.0373
 100.0   1.00    13.130    10.000   1.3130
  50.0   0.50    21.640    20.000   2.1640
  20.0   0.20    50.665    50.000   5.0665
  10.0   0.10   100.333   100.000  10.0333
CROWDING: L (nm), J_front/J_mean, J_back/J_front, R(L/2)/R(L)
 300.0   3.0149   0.0993   1.0993
 200.0   2.0746   0.2658   1.2658
 100.0   1.3130   0.6481   1.6481
  50.0   1.0820   0.8868   1.8868
  20.0   1.0133   0.9803   1.9803
  10.0   1.0033   0.9950   1.9950
EXPONENTS: L (nm), -dlnR/dlnL, dlnR/dln(rho_c), film power share
 300.0   0.0298   0.5149   0.4851
 200.0   0.1466   0.5733   0.4267
 100.0   0.5514   0.7757   0.2243
  50.0   0.8509   0.9255   0.0745
  20.0   0.9738   0.9869   0.0131
  10.0   0.9934   0.9967   0.0033
300 nm contact: current share in first 100 nm = 0.6380
10 nm contact: (R*W - rho_c/L)/(Rs*L) = 0.3331
CROSSOVER LENGTHS: L/LT and L (nm)
inverse-length law 5% low: 0.3892, 38.92 nm
R twice long-contact value: 0.5493, 54.93 nm
exponent equal to 1/2: 1.0887, 108.87 nm
long-contact law 5% low: 1.8568, 185.68 nm
VOLTAGE DROP at 1 mA per um of width
L = 300 nm: 10.05 mV
L = 100 nm: 13.13 mV
L = 10 nm: 100.33 mV
2D FILM: L (nm), 1D R*W, 2D R*W (ohm um), excess (%)
 300.0    10.050    10.116    0.66
 100.0    13.130    13.261    1.00
  10.0   100.333   101.369    1.03
depth-corrected resistivity = 1.01333 ohm um^2
depth-corrected R*W at 300 nm = 10.119 ohm um
depth-corrected R*W at 100 nm = 13.266 ohm um
ALL CHECKS PASSED
```
